# Fermi Smearing of the Tunnelling Current through an Ultrathin Film: verification in Python

```python
"""
Result under test: if barrier transmission grows as exp(c E), Fermi smearing
multiplies the tunnelling current by
    J(T)/J(0) = pi a / sin(pi a),   a = c kB T,   0 < a < 1,
which is about 1.12 for c = 10 per eV at 300 K.
Symbols: E total energy from the emitter Fermi level (eV); eps transverse
energy in the film (eV); phi barrier height (eV); d thickness (nm);
V bias (V); mass_ratio film mass / electron mass; EF metal band depth (eV).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import airy, digamma, expit

kB = const.k / const.e                                   # eV/K
s_e = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9  # 1/(nm sqrt(eV))


def smearing_ratio(c, temperature):
    x = np.pi * c * kB * temperature
    return x / np.sin(x)


def fermi(E, temperature):
    if temperature == 0:
        return (E < 0).astype(float)
    return expit(-E / (kB * temperature))


def gauss(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (hi - lo) * x + 0.5 * (hi + lo), 0.5 * (hi - lo) * w


def current_integral(transmission, V, temperature):
    """Double integral over E and eps of (f_left - f_right) D, in eV^2."""
    parts = [gauss(-V - 1.5, -V, 160), gauss(-V, 0, 200), gauss(0, 1.0, 160)]
    E = np.concatenate([p[0] for p in parts])
    wE = np.concatenate([p[1] for p in parts])
    eps, weps = gauss(0, 2.0, 70)
    D = transmission(E[:, None], eps[None, :])
    window = fermi(E, temperature) - fermi(E + V, temperature)
    return np.sum(wE * window * (D @ weps))


# ---- the Fermi integral, from its definition ----
c, T = 10.0, 300.0
kT = kB * T
a = c * kT
ratio = smearing_ratio(c, T)
for a_test in (0.1, a, 0.5, 0.8):
    low = quad(lambda u: np.exp(a_test * u) * expit(-u), -400, 0,
               limit=400, epsabs=1e-12)[0]
    high = quad(lambda u: np.exp((a_test - 1) * u) / (1 + np.exp(-u)), 0, 400,
                limit=400, epsabs=1e-12)[0]
    assert abs((low + high) * np.sin(np.pi * a_test) / np.pi - 1) < 1e-8

# residue at i pi, from a numerical circle around the pole
circle = 0.5 * np.exp(2j * np.pi * np.arange(256) / 256)
z = 1j * np.pi + circle
residue = np.mean(np.exp(a * z) / (1 + np.exp(z)) * circle)
assert abs(residue + np.exp(1j * np.pi * a)) < 1e-10

# gain above and loss below the Fermi level, relative to the T = 0 current;
# these and the peak below are for the emitter term alone (large bias)
gain = c * quad(lambda E: np.exp(c * E) * expit(-E / kT), 0, 2,
                points=[0.1, 0.4], limit=200)[0]
loss = c * quad(lambda E: np.exp(c * E) * expit(E / kT), -2, 0,
                points=[-0.4, -0.1], limit=200)[0]
assert abs(1 + gain - loss - ratio) < 1e-8
moved_up = quad(lambda E: expit(-E / kT), 0, 2, points=[0.1, 0.4])[0]
moved_out = quad(lambda E: expit(E / kT), -2, 0, points=[-0.4, -0.1])[0]
assert abs(moved_up - moved_out) < 1e-9
assert abs(moved_up - kT * np.log(2)) < 1e-9

peak = kT * np.log(a / (1 - a))
found = minimize_scalar(lambda E: -np.exp(c * E) * expit(-E / kT),
                        bounds=(-0.3, 0.3), method="bounded",
                        options={"xatol": 1e-9})
assert abs(found.x - peak) < 1e-5

x = np.pi * a
second, fourth = x**2 / 6, 7 * x**4 / 360
assert 0 < ratio - (1 + second + fourth) < 1e-3
assert 0.115 < ratio - 1 < 0.125


# ---- both electrodes and transverse motion, pure exponential law ----
def exponential_law(E, eps):
    return np.exp(c * (E - eps))


for V_test in (0.1, 2.0):
    cold = current_integral(exponential_law, V_test, 0)
    warm = current_integral(exponential_law, V_test, T)
    assert abs(warm / cold - ratio) < 1e-6
    assert abs(cold * c**2 / (1 - np.exp(-c * V_test)) - 1) < 1e-6

# ---- alumina-like film, rough typical values ----
# A parabolic film band is assumed. The tunnelling energies lie 0.8 to 2.8 eV
# deep in a wide gap, where a two-band (Franz) dispersion lowers c and cuts the
# rise to about 2 to 6 percent, a larger change in the rise than the image force makes.
phi, mass_ratio, d, V, EF = 2.8, 0.23, 5.2, 2.0, 5.0
breakdown_field, eps_optical, expansion = 8.0, 3.0, 1e-3
s = s_e * np.sqrt(mass_ratio)
F = V / d                                                # eV/nm
c_film = 2 * s / F * (np.sqrt(phi) - np.sqrt(phi - V))
slope_growth = s / F * (1 / np.sqrt(phi - V) - 1 / np.sqrt(phi))
ratio_film = smearing_ratio(c_film, T)

n_grid = 200000
u_grid = (np.arange(n_grid) + 0.5) / n_grid
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm


def image_shape(u):
    return 0.25 * (-digamma(u) - digamma(1 - u) - 2 * np.euler_gamma)


def wkb_exponent(E, with_image=False):
    barrier = phi - V * u_grid
    if with_image:
        barrier = barrier - coulomb / (eps_optical * d) * image_shape(u_grid)
    return 2 * s * d * np.mean(np.sqrt(np.maximum(barrier - E, 0)))


# closed image energy against an explicit sum over image charges
n = np.arange(1, 200001)
u0 = 0.3
image_sum = 0.5 * (np.sum(1 / n - 0.5 / (n - u0) - 0.5 / (n + u0)) - 0.5 / u0)
assert abs(image_sum + image_shape(u0)) < 1e-8

h = 0.02
g_minus, g_zero, g_plus = [wkb_exponent(E) for E in (-h, 0, h)]
assert abs((g_minus - g_plus) / (2 * h) - c_film) < 2e-3
assert abs(-(g_plus - 2 * g_zero + g_minus) / h**2 - slope_growth) < 2e-2
c_image = (wkb_exponent(-h, True) - wkb_exponent(h, True)) / (2 * h)
image_factor = np.exp(g_zero - wkb_exponent(0, True))


def wave_numbers(E, eps):
    k_left = np.sqrt(s_e**2 * (E + EF) - s**2 * eps)
    k_right = np.sqrt(s_e**2 * (E + V + EF) - s**2 * eps)
    return k_left, k_right


def film_transmission(E, eps, height=phi, thickness=d):
    """Airy-function transmission of the trapezoid; psi and psi'/m continuous."""
    field = V / thickness
    alpha = (s**2 * field) ** (1 / 3)
    k_left, k_right = wave_numbers(E, eps)
    z_left = alpha * (height + eps - E) / field
    z_right = z_left - alpha * thickness
    Ai, dAi, Bi, dBi = airy(z_right)
    q = -1j * k_right * mass_ratio / alpha
    A, B = np.pi * (dBi - q * Bi), np.pi * (q * Ai - dAi)
    Ai, dAi, Bi, dBi = airy(z_left)
    psi, dpsi = A * Ai + B * Bi, -alpha * (A * dAi + B * dBi)
    incident = 0.5 * (psi + dpsi / (1j * mass_ratio * k_left))
    return k_right / k_left / np.abs(incident) ** 2


# Airy matching against direct integration of the wave equation
for E_test, eps_test in ((0.0, 0.0), (-0.1, 0.2)):
    k_left, k_right = wave_numbers(E_test, eps_test)
    wave = solve_ivp(
        lambda pos, y: [y[1], s**2 * (phi + eps_test - F * pos - E_test) * y[0]],
        (d, 0), np.array([1, 1j * k_right * mass_ratio], dtype=complex),
        method="DOP853", rtol=1e-10, atol=1e-10)
    psi, dpsi = wave.y[:, -1]
    incident = 0.5 * (psi + dpsi / (1j * mass_ratio * k_left))
    direct = k_right / k_left / abs(incident) ** 2
    assert abs(direct / film_transmission(E_test, eps_test) - 1) < 1e-6

cold_film = current_integral(film_transmission, V, 0)
warm_film = current_integral(film_transmission, V, T)
rise_film = warm_film / cold_film - 1
assert abs(rise_film - (ratio_film - 1)) < 0.02

prefactor = (const.e * mass_ratio * const.m_e * const.e**2
             / (2 * np.pi**2 * const.hbar**3) * 1e-4)    # A/(cm^2 eV^2)
D0 = float(film_transmission(0.0, 0.0))
J0_simple = prefactor * D0 / c_film**2
J0 = prefactor * cold_film
assert abs(J0_simple / J0 - 1) < 0.2

# a lower barrier that imitates the smearing, and a thicker film
shift = np.log(ratio_film) / c_film
lowered = current_integral(
    lambda E, eps: film_transmission(E, eps, height=phi - shift), V, 0)
thicker = current_integral(
    lambda E, eps: film_transmission(E, eps, thickness=d * (1 + expansion)), V, 0)
rise_shift = lowered / cold_film - 1
assert abs(rise_shift - (ratio_film - 1)) < 0.02
field_MV_cm = F * 10
assert field_MV_cm < breakdown_field

print("HEADLINE CASE")
print(f"slope c = {c:.1f} per eV; temperature = {T:.0f} K")
print(f"kB T = {kT:.6f} eV")
print(f"a = c kB T = {a:.5f} (no unit)")
print(f"x = pi a = {x:.5f} rad; sin x = {np.sin(x):.5f}")
print(f"J(T)/J(0) = {ratio:.5f}; rise = {100*(ratio-1):.2f} percent")
print(f"series term x^2/6 = {second:.5f}")
print(f"series term 7x^4/360 = {fourth:.5f}")
print(f"gain above Fermi level = {gain:.5f} of J(0)")
print(f"loss below Fermi level = {loss:.5f} of J(0)")
print(f"states moved each way, kB T ln 2 = {1000*moved_up:.2f} meV")
print(f"peak of integrand at E = {1000*peak:.2f} meV")
for T_other in (77, 200, 400):
    rise = 100 * (smearing_ratio(c, T_other) - 1)
    print(f"rise at {T_other} K = {rise:.2f} percent")
print(f"formula diverges (a = 1) at {1/(c*kB):.0f} K")
print("FILM EXAMPLE (rough alumina-like inputs; parabolic band overstates rise)")
print(f"barrier = {phi} eV; film mass = {mass_ratio} electron masses")
print(f"thickness = {d} nm; bias = {V} V; metal band depth = {EF} eV")
print(f"sqrt(2 m_e)/hbar = {s_e:.4f} per nm per sqrt(eV)")
print(f"sqrt(2 m*)/hbar = {s:.4f} per nm per sqrt(eV)")
print(f"field = {field_MV_cm:.2f} MV/cm")
print(f"rough breakdown field = {breakdown_field:.1f} MV/cm")
print(f"WKB exponent at Fermi level = {g_zero:.2f} (no unit)")
print(f"WKB slope c = {c_film:.3f} per eV")
print(f"growth of slope dc/dE = {slope_growth:.2f} per eV^2")
print(f"rise from simple law = {100*(ratio_film-1):.2f} percent")
print(f"rise from full barrier = {100*rise_film:.2f} percent")
print(f"transmission at Fermi level = {D0:.3e} (no unit)")
print(f"current prefactor = {prefactor:.4e} A/(cm^2 eV^2)")
print(f"J(0), simple law = {J0_simple:.3e} A/cm^2")
print(f"J(0), full barrier = {J0:.3e} A/cm^2")
print(f"J(300 K), full barrier = {prefactor*warm_film:.3e} A/cm^2")
print("NEGLECTED EFFECTS")
print(f"optical permittivity for images = {eps_optical} (rough)")
print(f"slope c with image force = {c_image:.3f} per eV")
print(f"simple-law rise with that slope = {100*(smearing_ratio(c_image,T)-1):.2f} percent")
print(f"image force multiplies WKB transmission by {image_factor:.2f}")
print(f"weight below band bottom exp(-c EF) = {np.exp(-c_film*EF):.1e}")
print(f"collector term exp(-c V) = {np.exp(-c_film*V):.1e}")
print(f"barrier drop imitating the rise = {1000*shift:.2f} meV")
print(f"full-barrier rise from that drop = {100*rise_shift:.2f} percent")
print(f"assumed thermal expansion = {100*expansion:.2f} percent")
print(f"current change from it = {100*(thicker/cold_film-1):.2f} percent")
print(f"trap current equal to smearing gain = {J0*rise_film:.2e} A/cm^2")
print("tests ok")
```

It prints:

```
HEADLINE CASE
slope c = 10.0 per eV; temperature = 300 K
kB T = 0.025852 eV
a = c kB T = 0.25852 (no unit)
x = pi a = 0.81216 rad; sin x = 0.72578
J(T)/J(0) = 1.11903; rise = 11.90 percent
series term x^2/6 = 0.10994
series term 7x^4/360 = 0.00846
gain above Fermi level = 0.25549 of J(0)
loss below Fermi level = 0.13646 of J(0)
states moved each way, kB T ln 2 = 17.92 meV
peak of integrand at E = -27.24 meV
rise at 77 K = 0.73 percent
rise at 200 K = 5.06 percent
rise at 400 K = 22.59 percent
formula diverges (a = 1) at 1160 K
FILM EXAMPLE (rough alumina-like inputs; parabolic band overstates rise)
barrier = 2.8 eV; film mass = 0.23 electron masses
thickness = 5.2 nm; bias = 2.0 V; metal band depth = 5.0 eV
sqrt(2 m_e)/hbar = 5.1232 per nm per sqrt(eV)
sqrt(2 m*)/hbar = 2.4570 per nm per sqrt(eV)
field = 3.85 MV/cm
rough breakdown field = 8.0 MV/cm
WKB exponent at Fermi level = 33.81 (no unit)
WKB slope c = 9.951 per eV
growth of slope dc/dE = 3.32 per eV^2
rise from simple law = 11.78 percent
rise from full barrier = 10.69 percent
transmission at Fermi level = 7.162e-15 (no unit)
current prefactor = 3.7221e+09 A/(cm^2 eV^2)
J(0), simple law = 2.692e-07 A/cm^2
J(0), full barrier = 2.978e-07 A/cm^2
J(300 K), full barrier = 3.296e-07 A/cm^2
NEGLECTED EFFECTS
optical permittivity for images = 3.0 (rough)
slope c with image force = 10.528 per eV
simple-law rise with that slope = 13.31 percent
image force multiplies WKB transmission by 16.32
weight below band bottom exp(-c EF) = 2.5e-22
collector term exp(-c V) = 2.3e-09
barrier drop imitating the rise = 11.19 meV
full-barrier rise from that drop = 11.00 percent
assumed thermal expansion = 0.10 percent
current change from it = -3.53 percent
trap current equal to smearing gain = 3.18e-08 A/cm^2
tests ok
```
